# UMP2 and the missing singlet energy of the Hubbard dimer

## Problem

Two electrons occupy two sites with one orbital each. The Hamiltonian is

$$H=-t\sum_{\sigma}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},\qquad t>0,\quad U>2t .$$

(a) Find the exact lowest singlet and triplet energies, and expand the singlet energy for large $U$.

(b) Find the lowest unrestricted Hartree–Fock (UHF) determinant with one up and one down electron, its energy and its $\langle S^2\rangle$.

(c) Compute the UMP2 correction, with the UHF Fock operators as the zeroth-order Hamiltonian.

(d) Compare this correction with the energy that UHF misses. Does UMP2 repair the singlet–triplet gap at large $U$?

(e) Explain the answer from the Hamiltonian matrix in the basis of UHF determinants. Would a higher fixed order of perturbation theory help?

(f) Evaluate the results for the model parameters $t=0.25$ eV and $U=4$ eV.

## Solution

### (a) Exact energies

Let $|ij\rangle=c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}|{\rm vac}\rangle$: the up electron is on site $i$, the down electron on site $j$. With this operator order, hopping produces no extra signs, and

$$H|12\rangle=H|21\rangle=-t\left(|11\rangle+|22\rangle\right),$$

$$H|11\rangle=U|11\rangle-t\left(|12\rangle+|21\rangle\right),\qquad H|22\rangle=U|22\rangle-t\left(|12\rangle+|21\rangle\right).$$

The combination $(|12\rangle-|21\rangle)/\sqrt2$ is the triplet state with $S_z=0$. The two hopping terms cancel, so its energy is $E_T=0$. Its partner with two up electrons also has energy zero, since the Pauli principle blocks all hopping.

The combination $(|11\rangle-|22\rangle)/\sqrt2$ is a singlet at energy $U$. The two remaining states,

$$|C\rangle=\frac{|12\rangle+|21\rangle}{\sqrt2},\qquad |I\rangle=\frac{|11\rangle+|22\rangle}{\sqrt2},$$

are singlets with $\langle C|H|C\rangle=0$, $\langle I|H|I\rangle=U$ and $\langle I|H|C\rangle=-2t$. Their energies solve $E(E-U)-4t^2=0$, and the lower root is

$$E_S=\frac{U-\sqrt{U^2+16t^2}}{2}.$$

Set $x=t^2/U^2$. Since $\sqrt{1+16x}=1+8x-32x^2+\dots$,

$$E_S=-\frac{4t^2}{U}+\frac{16t^4}{U^3}+O\!\left(\frac{t^6}{U^5}\right).$$

The singlet–triplet gap is therefore $4t^2/U$ at leading order.

### (b) The UHF determinant

Take real orbitals, with components on sites 1 and 2,

$$u=\left(\cos\tfrac a2,\ \sin\tfrac a2\right)\ \text{(up)},\qquad d=\left(\cos\tfrac b2,\ \sin\tfrac b2\right)\ \text{(down)}.$$

A complex relative phase leaves the site densities unchanged and can only reduce the size of the hopping energy, so real orbitals suffice for the minimum. The densities are $(1\pm\cos a)/2$ and $(1\pm\cos b)/2$, with the upper sign for site 1. Hence

$$E=-t(\sin a+\sin b)+\frac U2\left(1+\cos a\cos b\right).$$

Define $X=\sin\frac{a+b}2$ and $Y=\cos\frac{a-b}2$. Then $\sin a+\sin b=2XY$, and

$$\cos a\cos b=\tfrac12\left[\cos(a+b)+\cos(a-b)\right]=\tfrac12\left[(1-2X^2)+(2Y^2-1)\right]=Y^2-X^2,$$

so that

$$E=-2tXY+\frac U2\left(1+Y^2-X^2\right),\qquad |X|,|Y|\le1 .$$

At the minimum $X$ and $Y$ can be taken non-negative, because a common change of sign leaves $E$ unchanged and opposite signs raise it. Then $\partial E/\partial X=-2tY-UX\le0$, so the minimum lies at $X=1$. What remains is $E=\frac U2Y^2-2tY$, with its minimum at $Y=2t/U$, which is allowed because $U>2t$. Therefore

$$E_{\rm UHF}=\frac{2t^2}{U}-\frac{4t^2}{U}=-\frac{2t^2}{U}.$$

For $X=1$ we may take $b=\pi-a$, so $Y=\cos(a-\pi/2)=\sin a$. Write

$$s=\sin a=\frac{2t}{U},\qquad c=\cos a=\sqrt{1-s^2}>0 .$$

The choice $c>0$ puts the up electron mainly on site 1; the mirror solution has the same energy. The down orbital is $d=(\sin\frac a2,\cos\frac a2)$.

The amplitude of the triplet in this determinant is

$$\frac{u_1d_2-u_2d_1}{\sqrt2}=\frac{\cos^2\frac a2-\sin^2\frac a2}{\sqrt2}=\frac{c}{\sqrt2}.$$

A triplet has $S(S+1)=2$, so $\langle S^2\rangle=2\cdot c^2/2=1-4t^2/U^2$. At large $U$ the determinant is nearly an equal mixture of singlet and triplet.

### (c) The UMP2 correction

The up electron feels the site energies $Un_{i\downarrow}$, that is $U(1-c)/2$ on site 1 and $U(1+c)/2$ on site 2. With $t=Us/2$ its Fock matrix is

$$F_\uparrow=\frac U2\begin{pmatrix}1&0\\0&1\end{pmatrix}-\frac U2\begin{pmatrix}c&s\\s&-c\end{pmatrix}.$$

The second matrix has trace zero and determinant $-(c^2+s^2)=-1$, hence eigenvalues $\pm1$. The orbital energies are $0$ and $U$. The occupied orbital $u$ belongs to eigenvalue $+1$, as $c\cos\frac a2+s\sin\frac a2=\cos\frac a2$ shows for its first component. By mirror symmetry the down electron has the same orbital energies.

The virtual orbitals are

$$u'=\left(-\sin\tfrac a2,\ \cos\tfrac a2\right),\qquad d'=\left(-\cos\tfrac a2,\ \sin\tfrac a2\right).$$

Single excitations do not couple to the reference: their matrix elements are the off-diagonal Fock elements between occupied and virtual orbitals, which vanish. With one electron of each spin, the one double excitation is $D$, in which both electrons are in their virtual orbitals. The products needed are

$$u_iu'_i=d_id'_i=\left(-\tfrac s2,\ +\tfrac s2\right),$$

so the coupling is

$$K=\langle D|H|0\rangle=U\sum_i u_iu'_id_id'_i=U\left(\frac{s^2}4+\frac{s^2}4\right)=\frac{Us^2}{2}=\frac{2t^2}{U}.$$

There is no exchange integral, because the spins are opposite. Promoting both electrons costs $2U$ in orbital energies, and

$$E^{(2)}=-\frac{K^2}{2U}=-\frac{2t^4}{U^3}.$$

### (d) Comparison with the missing energy

UHF misses

$$\Delta=E_{\rm UHF}-E_S=\frac{2t^2}{U}-\frac{16t^4}{U^3}+O\!\left(\frac{t^6}{U^5}\right).$$

At leading order this is half of the singlet–triplet gap. UMP2 recovers the fraction

$$\frac{|E^{(2)}|}{\Delta}=\frac{2x^2}{2x-16x^2+\dots}=x\,(1+8x+\dots)\ \longrightarrow\ \frac{t^2}{U^2},$$

which vanishes as $U/t\to\infty$. The error left is $2t^2/U-18t^4/U^3+\dots$, the same as the UHF error at leading order.

For the gap we also need the triplet. Its determinant with two up electrons fills both up orbitals, so there is nothing to excite into, and UHF and UMP2 both give $0$. The UMP2 gap is thus $2t^2/U+2t^4/U^3$, which tends to half of the true gap. UMP2 does not repair it.

The sign of the error depends on the regime. UMP2 equals the exact energy when $-2x-2x^2=\frac12\left(1-\sqrt{1+16x}\right)$, that is when $\sqrt{1+16x}=1+4x+4x^2=(1+2x)^2$. Squaring gives

$$1+16x=1+8x+24x^2+32x^3+16x^4 .$$

Subtracting the left side and dividing by $8x$ gives

$$2x^3+4x^2+3x-1=0 .$$

The left side grows with $x>0$, so there is one positive root, at $U/t\approx2.024$. Between the UHF onset at $U/t=2$ and this value UMP2 lies below the exact energy; beyond it UMP2 lies above.

### (e) Why second order fails

Let $S_\uparrow$ and $S_\downarrow$ be the determinants with the up or the down electron promoted.

**Diagonal elements.** The reference lies at $-2t^2/U$. In $D$ both hopping energies change sign, giving $+2ts=4t^2/U$. The two site densities are interchanged for both spins, so the repulsion keeps its value $U(1-c^2)/2=2t^2/U$. In a single, the hopping energies cancel and both electrons have the same density:

$$\langle D|H|D\rangle=\frac{6t^2}{U},\qquad \langle S|H|S\rangle=\frac U4\left[(1-c)^2+(1+c)^2\right]=\frac U2(1+c^2)=U-\frac{2t^2}{U}.$$

**Couplings.** $S_\uparrow$ and $D$ differ by promotion of the down electron while the up electron sits in $u'$. If it sat in $u$, the element would vanish, as in part (c). Only the change of the up density, $(-c,+c)$, contributes:

$$\langle D|H|S_\uparrow\rangle=U\left[\left(-\tfrac s2\right)(-c)+\tfrac s2\,c\right]=Usc=2tc .$$

For $S_\downarrow$ the density change is $(+c,-c)$, so $\langle D|H|S_\downarrow\rangle=-2tc$. The two singles are coupled by $U\sum_iu_iu'_id_id'_i=2t^2/U$.

Hence $D$ couples to $S_-=(S_\uparrow-S_\downarrow)/\sqrt2$ alone, with strength $2\sqrt2\,tc$. The energy of $S_-$ is $U-2t^2/U-2t^2/U=U-4t^2/U$.

**Elimination of the single.** In the eigenvalue equation at energy $E$, the row of $S_-$ gives its amplitude as $-2\sqrt2\,tc/(U-4t^2/U-E)$ times that of $D$. Inserting this in the row of $D$ replaces the energy of $D$ by

$$\tilde E_D=\frac{6t^2}{U}-\frac{8t^2c^2}{U-4t^2/U-E}\ \approx\ \frac{6t^2}{U}-\frac{8t^2}{U}=-\frac{2t^2}{U}$$

for large $U$ and $E$ of order $t^2/U$. This is the energy of the reference. The low-energy problem is

$$\frac{2t^2}{U}\begin{pmatrix}-1&1\\1&-1\end{pmatrix},\qquad\text{with eigenvalues } -\frac{4t^2}{U}\ \text{ and }\ 0,$$

the singlet and the triplet.

For $t/U\to0$ the reference becomes $|12\rangle$ and $D$ becomes $-|21\rangle$. They are the two antiferromagnetic arrangements, and $K$ exchanges their spins. The coupling splits this degenerate pair by $2K=4t^2/U$, and the missing energy $2t^2/U=K$ is the half of that splitting by which the singlet drops below the reference; it is of first order in $K$. The UMP2 zeroth-order Hamiltonian instead places $D$ at $2U$ above the reference, which turns an effect of size $K$ into one of size $K^2/2U$.

**Higher fixed orders.** Let $V=H-H_0$, where $H_0$ has the values $0$, $U$, $U$ and $2U$ for the reference, the two singles and $D$. Let $a_n$ and $b_n$ be the amplitudes of $D$ and $S_-$ in the $n$th-order wavefunction. Since $V$ connects the reference to $D$ alone, $E^{(n)}=Ka_{n-1}$ for $n\ge2$, with $a_1=-K/2U=-x$ and $b_1=0$. With $E^{(1)}=-2t^2/U$, the diagonal elements that enter the recursion are

$$V_{DD}-E^{(1)}=-2U+\frac{8t^2}{U},\qquad V_{--}-E^{(1)}=-\frac{2t^2}{U}.$$

For $n\ge2$ the Rayleigh–Schrödinger equations then read

$$a_n=(1-4x)\,a_{n-1}-\frac{\sqrt2\,tc}{U}\,b_{n-1}+\frac1{2U}\sum_{k=2}^{n-1}E^{(k)}a_{n-k},$$

$$b_n=2x\,b_{n-1}-\frac{2\sqrt2\,tc}{U}\,a_{n-1}+\frac1U\sum_{k=2}^{n-1}E^{(k)}b_{n-k}.$$

Suppose that up to order $n-1$ each $a$ equals $-x[1+O(x)]$ and each $b$ is at most of order $x^{3/2}$. Each $E^{(k)}/U$ is then of order $x^2$, and the equations give the same sizes at order $n$. By induction, for every fixed $n\ge2$,

$$E^{(n)}=-\frac{2t^4}{U^3}\left[1+O(x)\right].$$

Orders 2 to $n$ together recover about $(n-1)\,t^2/U^2$ of the missing energy, which vanishes at large $U$ for any fixed $n$. The argument holds $n$ fixed while $U$ grows; it says nothing about the sum of the infinite series at given $U$.

### (f) Numbers

Here $U/t=16$, $s=0.125$ and $\langle S^2\rangle=0.984$. The energies are

$$E_{\rm UHF}=-\frac{2(0.25)^2}{4}=-0.03125\ \text{eV},\qquad E_S=\frac{4-\sqrt{16+1}}{2}=-0.06155\ \text{eV},$$

so UHF misses $\Delta=0.03030$ eV, close to the leading estimate $2t^2/U=0.03125$ eV. The UMP2 correction is

$$E^{(2)}=-\frac{2(0.25)^4}{4^3}=-0.000122\ \text{eV},$$

or 0.40 % of the missing energy. An error of 0.03018 eV remains, and the UMP2 gap is 0.51 of the exact one.

The matrix of part (e) shows the cause. $D$ lies at 0.09375 eV and couples to each single with 0.4961 eV. Eliminating the singles at $E=E_{\rm UHF}$ brings $D$ to $-0.03027$ eV, within 0.001 eV of the reference, while UMP2 uses a separation of 8 eV. The resulting two-state problem has roots at $-0.0620$ and $0.0005$ eV, against the exact $-0.0616$ and $0$ eV. The small differences arise because the elimination was made at $E_{\rm UHF}$ and not at each exact energy.

At the same $t$, the recovered fraction falls with $U$:

| $U$ (eV) | $\Delta$ (eV) | $-E^{(2)}$ (eV) | recovered |
|---|---|---|---|
| 1 | 0.0821 | 0.00781 | 9.5 % |
| 4 | 0.0303 | 0.000122 | 0.40 % |
| 16 | 0.0078 | 0.0000019 | 0.024 % |

From 4 to 16 eV it drops by a factor of about 16, as $t^2/U^2$ requires. At $U/t=400$, orders 2 to 6 together recover 0.0031 % of the missing energy, in agreement with $5t^2/U^2$. The numerical check obtains the UHF solution by self-consistent iteration and the exact energies by diagonalization, and confirms $E^{(2)}$ from the curvature of the lowest eigenvalue of $H_0+\lambda V$ at $\lambda=0$.

## Output of the numerical check

The Python program itself is not reproduced here. It printed:

```
hopping t                          = 0.25 eV
repulsion U                        = 4.00 eV
U/t                                = 16.0
overlap of occupied orbitals       = 0.1250
<S^2> of UHF                       = 0.984375
orbital gap, each spin             = 4.000000 eV
exact triplet energy               = 0.000000 eV
exact singlet energy               = -0.061553 eV
UHF energy                         = -0.031250 eV
missing energy, UHF - exact        = 0.030303 eV
leading estimate 2t^2/U            = 0.031250 eV
UMP2 correction E2                 = -0.00012207 eV
E2 from second derivative          = -0.00012208 eV
UHF + UMP2 energy                  = -0.031372 eV
error left after UMP2              = 0.030181 eV
fraction recovered by UMP2         = 0.4028 %
UMP2 gap / exact gap               = 0.5097
|<0|H|D>|                          = 0.031250 eV
<D|H|D>                            = 0.093750 eV
|<S|H|D>|, each single             = 0.496078 eV
energy of singles seen by D        = 3.937500 eV
D after eliminating singles        = -0.030266 eV
two-state roots                    = -0.062012, 0.000496 eV
MP2 denominator (magnitude)        = 8.000000 eV
scan at the same t: U (eV), missing (eV), -E2 (eV), recovered (%)
    1.0  0.082107  7.812e-03  9.5150
    2.0  0.055534  9.766e-04  1.7585
    4.0  0.030303  1.221e-04  0.4028
    8.0  0.015504  1.526e-05  0.0984
   16.0  0.007797  1.907e-06  0.0245
U/t = 400: (|E2|/missing)*(U/t)^2 = 1.00005
U/t = 400: E_n U^3/t^4 for n = 2..6 = -2.0000, -1.9999, -1.9999, -1.9999, -1.9999
U/t = 400: recovered by orders 2..6 = 0.00313 %
UMP2 equals exact energy at U/t    = 2.02381
all good
```
